# Why the Zintl count does not guarantee a gap in NaTl: a numerical check

```python
"""Result under test: four electrons per atom in a diamond network permit a gap
but do not guarantee one. In a bond model with s-p separation D and hybrid
coupling b the gap is max(0, 2b-D). In NaTl (LDA, plane waves) bands 4 and 5 are
not separated, and the density of states has a dip, not a gap.
Internal units are Hartree atomic units; k and G are in units of 2 pi/a."""
import itertools
import numpy as np
from scipy import constants as sc
from scipy import fft
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import spherical_jn, eval_legendre, gamma, expit
from pyscf.pbc import gto
from pyscf.dft import libxc

HA = sc.physical_constants['Hartree energy in eV'][0]
BOHR_NM = sc.physical_constants['Bohr radius'][0] * 1e9
DIRECT = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
RECIP = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])

# ---------- symmetry operations and k meshes ----------
CUBIC, TETRA = [], []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        R = np.eye(3)[list(perm)] * np.array(signs)[:, None]
        CUBIC.append(R)
        if np.prod(signs) == 1:
            TETRA.append(R)


def irreducible(n):
    """Zone-centred n*n*n mesh: distinct k, weights, map to the full mesh."""
    m = np.array(list(itertools.product(range(n), repeat=3)))
    k = m / n @ RECIP
    code = np.full(len(m), n**3)
    for R in CUBIC:
        r = np.rint(k @ R.T @ DIRECT.T * n).astype(int) % n
        code = np.minimum(code, (r[:, 0] * n + r[:, 1]) * n + r[:, 2])
    u, inv, cnt = np.unique(code, return_inverse=True, return_counts=True)
    mu = np.array(np.unravel_index(u, (n, n, n))).T
    mu = np.where(mu > n / 2, mu - n, mu)
    return mu / n @ RECIP, cnt / n**3, np.ravel(inv)


# ---------- bond model, built from s and p orbitals ----------
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4


def model_numeric(k, D, b):
    H = np.zeros((8, 8), complex)
    H[0, 0] = H[4, 4] = -D
    for d in BONDS:
        unit = d / np.linalg.norm(d)
        hyb_a = np.r_[1, np.sqrt(3) * unit] / 2
        hyb_b = np.r_[1, -np.sqrt(3) * unit] / 2
        H[:4, 4:] -= b * np.outer(hyb_a, hyb_b) * np.exp(2j * np.pi * k @ d)
    H[4:, :4] = H[:4, 4:].conj().T
    return np.linalg.eigvalsh(H)


def model_formula(k, D, b):
    g = abs(np.exp(2j * np.pi * BONDS @ k).sum()) / 4
    e = [-b, -b, b, b]
    for s in (1, -1):
        root = np.sqrt(max(0, D * D + 4 * b * b + s * 4 * D * b * g))
        e += [(-D + root) / 2, (-D - root) / 2]
    return np.sort(e)


KMESH, KWEIGHT, KMAP = irreducible(8)
model_rows = []
for D, b in [(4.0, 3.0), (5.5, 3.0), (7.0, 3.0), (7.0, 2.0)]:
    num = np.array([model_numeric(k, D, b) for k in KMESH])
    ana = np.array([model_formula(k, D, b) for k in KMESH])
    assert np.allclose(num, ana, atol=1e-6)
    gap = num[:, 4].min() - num[:, 3].max()
    assert abs(gap - max(0, 2 * b - D)) < 1e-6
    model_rows.append((D, b, gap))

# ---------- pseudopotentials ----------
cell = gto.Cell()
cell.atom = 'Na 0 0 0; Tl 0 0 3; Si 0 3 0'
cell.a = np.eye(3) * 8
cell.basis = {s: [[0, [0.5, 1.0]]] for s in ('Na', 'Tl', 'Si')}
cell.pseudo = {'Na': 'gth-pade-q1', 'Tl': 'gth-pade-q3', 'Si': 'gth-pade-q4'}
cell.verbose = 0
cell.build(dump_input=False, parse_arg=False)
PSEUDO = cell._pseudo
assert [sum(PSEUDO[s][0]) for s in ('Na', 'Tl', 'Si')] == [1, 3, 4]


def projector_table(name):
    """Radial Fourier transforms of the nonlocal projectors."""
    q, table = np.linspace(0, 6, 301), []
    for l, (rl, count, h) in enumerate(PSEUDO[name][5:]):
        if count == 0:
            continue
        r = np.linspace(0, 10 * rl, 601)
        dr, splines = r[1], []
        for i in range(count):
            x = l + 2 * i + 1.5
            p = np.sqrt(2 / gamma(x)) * r**(l + 2 * i) / rl**x
            p = p * np.exp(-r**2 / (2 * rl**2))
            assert abs(np.sum(r**2 * p**2) * dr - 1) < 1e-6
            f = 4 * np.pi * spherical_jn(l, np.outer(q, r)) @ (r**2 * p) * dr
            splines.append(CubicSpline(q, f))
        h = np.array(h, float).reshape(count, count)
        table.append((l, np.triu(h) + np.triu(h, 1).T, splines))
    return table


PROJ = {s: projector_table(s) for s in PSEUDO}

# ---------- Fourier grid, origin at a bond centre ----------
N = 32
freq = np.rint(np.fft.fftfreq(N, 1 / N)).astype(int)
M = np.array(np.meshgrid(freq, freq, freq, indexing='ij')).reshape(3, -1).T
GC = M @ RECIP
GSUM = GC.sum(1)


def flat(m):
    return ((m[..., 0] % N) * N + m[..., 1] % N) * N + m[..., 2] % N


SPHERE = np.nonzero((GC**2).sum(1) <= 21**2)[0]
ROTATED = [flat(np.rint(GC[SPHERE] @ R.T @ DIRECT.T).astype(int))
           for R in TETRA]
SITE_PHASE = np.exp(2j * np.pi * GSUM / 8)


def symmetrise(rho):
    x, out = rho * SITE_PHASE, np.zeros(N**3, complex)
    out[SPHERE] = sum(x[p] for p in ROTATED) / len(ROTATED)
    return (out * SITE_PHASE.conj()).real


class Crystal:
    """Atoms at +u(1,1,1)a and -u(1,1,1)a for each species; 8 electrons."""

    def __init__(self, a_nm, species, ecut):
        self.a, self.species, self.ecut = a_nm / BOHR_NM, species, ecut
        self.vol, self.unit = self.a**3 / 4, 2 * np.pi / self.a
        g2 = (GC**2).sum(1) * self.unit**2
        self.g2 = np.where(g2 == 0, 1, g2)
        self.coul = np.where(g2 == 0, 0, 4 * np.pi / self.g2)
        self.vion = np.zeros(N**3)
        for name, u in species:
            z, r, _, c = PSEUDO[name][:4]
            y = g2 * r * r
            poly = [1, 3 - y, 15 - 10 * y + y**2,
                    105 - 105 * y + 21 * y**2 - y**3]
            v = (2 * np.pi)**1.5 * r**3 * sum(ci * p for ci, p in zip(c, poly))
            v = (v - sum(z) * self.coul) * np.exp(-y / 2)
            self.vion += v * 2 * np.cos(2 * np.pi * u * GSUM) / self.vol
        self.rho = 8 / self.vol * np.exp(-g2 * 1.5**2 / 2)
        self.rho = self.rho * np.cos(2 * np.pi * GSUM / 8)

    def basis(self, k, ecut=None):
        qall = (GC + k) * self.unit
        sel = np.nonzero((qall**2).sum(1) / 2 < (ecut or self.ecut))[0]
        q = qall[sel]
        length = np.linalg.norm(q, axis=1)
        hat = q / np.maximum(length, 1e-12)[:, None]
        cosine = np.clip(hat @ hat.T, -1, 1)
        fixed = np.diag(length**2 / 2)
        for name, u in self.species:
            ph = 2 * np.pi * u * GSUM[sel]
            struct = 2 * np.cos(ph[:, None] - ph[None]) / self.vol
            total = 0
            for l, h, splines in PROJ[name]:
                F = np.array([s(length) for s in splines]).T
                ang = (2 * l + 1) / (4 * np.pi) * eval_legendre(l, cosine)
                total = total + ang * (F @ h @ F.T)
            fixed = fixed + total * struct
        diff = flat(M[sel][:, None] - M[sel][None])
        return sel, length, hat, fixed, diff

    def potential(self):
        dens = fft.ifftn(self.rho.reshape(N, N, N)).real.ravel() * N**3
        vxc = libxc.eval_xc('lda,pw', np.maximum(dens, 1e-10))[1][0]
        vxc = fft.fftn(np.ravel(vxc).reshape(N, N, N)).real.ravel() / N**3
        return self.vion + self.coul * self.rho + vxc

    def scf(self, mesh):
        kpts, w, _ = irreducible(mesh)
        bases = [self.basis(k) for k in kpts]
        width = 0.1 / HA
        for self.cycles in range(1, 41):
            V = self.potential()
            sol = [eigh(b[3] + V[b[4]], subset_by_index=[0, 7]) for b in bases]
            e = np.array([s[0] for s in sol])
            mu = brentq(lambda x: 2 * np.sum(
                w[:, None] * expit((x - e) / width)) - 8, e.min() - 1,
                e.max() + 1)
            occ = 2 * w[:, None] * expit((mu - e) / width)
            dens = np.zeros((N, N, N))
            for b, s, f in zip(bases, sol, occ):
                for j in np.nonzero(f > 1e-7)[0]:
                    grid = np.zeros(N**3, complex)
                    grid[b[0]] = s[1][:, j]
                    wave = fft.ifftn(grid.reshape(N, N, N)) * N**3
                    dens += f[j] * abs(wave)**2 / self.vol
            new = symmetrise(fft.fftn(dens).ravel() / N**3)
            assert abs(new[0] * self.vol - 8) < 1e-5
            change = abs(self.coul * (new - self.rho)).max()
            self.rho = self.rho + 0.6 * (new - self.rho)
            if change < 2e-4:
                break
        assert change < 2e-4
        self.V = self.potential()
        return self

    def solve(self, k, nb, ecut=None):
        b = self.basis(k, ecut)
        e, c = eigh(b[3] + self.V[b[4]], subset_by_index=[0, nb - 1])
        return e, c, b

    def centre_levels(self, ecut=None):
        """First zone-centre level of each (parity, degeneracy), with indices."""
        e, c, b = self.solve(np.zeros(3), 24, ecut)
        mirror = np.searchsorted(b[0], flat(-M[b[0]]))
        par = np.sum(c * c[mirror], axis=0)
        cuts = np.nonzero(np.diff(e) > 2e-4)[0] + 1
        found = {}
        for grp in np.split(np.arange(len(e)), cuts):
            key = (int(np.sign(par[grp].mean())), len(grp))
            found.setdefault(key, (e[grp].mean() * HA, grp))
        return found


def p_overlaps(crystal, c, b):
    """Overlaps with the compact p functions on the two thallium atoms."""
    radial = [s[0] for l, h, s in PROJ['Tl'] if l == 1][0](b[1])
    beta = radial[:, None] * b[2] * np.sqrt(3 / (4 * np.pi * crystal.vol))
    ph = np.exp(2j * np.pi * GSUM[b[0]] / 8)[:, None]
    return [(beta * ph).T @ c, (beta * ph.conj()).T @ c]


LEVI = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    LEVI[i, j, k], LEVI[i, k, j] = 1, -1
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def with_spin_orbit(e, overlaps, strength):
    H = np.kron(np.eye(2), np.diag(e)).astype(complex)
    for P in overlaps:
        for L, s in zip(-1j * LEVI, PAULI):
            H += strength * np.kron(s / 2, P.conj().T @ L @ P)
    return np.linalg.eigvalsh(H)


def density_of_states(e, filled, spin):
    """Linear interpolation of the bands; returns Fermi level and g(E-E_F)."""
    x = e[KMAP].reshape(8, 8, 8, -1)
    for axis in range(3):
        nxt = np.roll(x, -1, axis)
        x = np.concatenate([(1 - t) * x + t * nxt
                            for t in (np.arange(6) + 0.5) / 6], axis)
    count = x.size // x.shape[-1]
    x = np.sort(x.ravel())
    ef = (x[filled * count - 1] + x[filled * count]) / 2

    def g(shift):
        lo, hi = np.searchsorted(x, [ef + shift - 0.1, ef + shift + 0.1])
        return spin * (hi - lo) / (0.2 * count)
    return ef, g


def short_k(k):
    cand = k + np.array(list(itertools.product(range(-2, 3), repeat=3))) @ RECIP
    best = cand[np.argmin(np.round((cand**2).sum(1), 8))]
    return ' '.join('%.3f' % v for v in sorted(abs(best), reverse=True))


# ---------- the three crystals ----------
A_NATL, A_SI, SO_SPLIT, SI_MEASURED = 0.75, 0.54, 1.0, 1.1
natl = Crystal(A_NATL, [('Tl', 1 / 8), ('Na', 3 / 8)], 6.0).scf(4)
net = Crystal(A_NATL, [('Tl', 1 / 8)], 6.0)
net.rho = natl.rho.copy()
net.scf(3)
si = Crystal(A_SI, [('Si', 1 / 8)], 8.0).scf(3)

lev = {'NaTl': natl.centre_levels(), 'Si': si.centre_levels()}
KEYS = [(1, 1), (-1, 1), (1, 3), (-1, 3)]
order = {s: v[(-1, 1)][0] - v[(1, 3)][0] for s, v in lev.items()}

trip = lev['NaTl'][(1, 3)][1]
e0, c0, b0 = natl.solve(np.zeros(3), 24)
weight = sum((abs(P[:, trip])**2).sum() for P in p_overlaps(natl, c0, b0)) / 3
strength = SO_SPLIT / (1.5 * weight)

bands, spin_bands = [], []
for k in KMESH:
    e, c, b = natl.solve(k, 24)
    bands.append(e[:12] * HA)
    full = with_spin_orbit(e * HA, p_overlaps(natl, c, b), strength)
    assert abs(full[::2] - full[1::2]).max() < 1e-7
    spin_bands.append(full[:24])
bands, spin_bands = np.array(bands), np.array(spin_bands)
si_bands = np.array([si.solve(k, 8)[0] for k in KMESH]) * HA
net_bands = np.array([net.solve(k, 12)[0] for k in KMESH]) * HA

overlap = bands[:, 3].max() - bands[:, 4].min()
overlap_so = spin_bands[:, 7].max() - spin_bands[:, 8].min()
overlap_net = net_bands[:, 3].max() - net_bands[:, 4].min()
si_gap = si_bands[:, 4].min() - si_bands[:, 3].max()
top, bottom = bands[:, 3].argmax(), bands[:, 4].argmin()
contact = {'NaTl': bands[0, 4] - bands[0, 3],
           'Si': si_bands[0, 4] - si_bands[0, 3]}
contact_so = spin_bands[0, 8] - spin_bands[0, 7]

ef, g = density_of_states(bands, 4, 2)
ef_so, g_so = density_of_states(spin_bands, 8, 1)
ef_net, g_net = density_of_states(net_bands, 4, 2)
near = np.linspace(-1, 1, 41)
dip = min(near, key=g_so)
peak_low = max(g_so(x) for x in np.linspace(-3, -0.2, 57))
peak_high = max(g_so(x) for x in np.linspace(0.2, 3, 57))
free_ef = (3 * np.pi**2 * 8 / natl.vol)**(2 / 3) / 2 * HA
free_g = 1.5 * 8 / free_ef

fine = (natl.solve(KMESH[top], 8, 9.0)[0][3]
        - natl.solve(KMESH[bottom], 8, 9.0)[0][4]) * HA
fine_lev = natl.centre_levels(9.0)
fine_order = fine_lev[(-1, 1)][0] - fine_lev[(1, 3)][0]

# ---------- output ----------
print('Bond model: s-p separation D, coupling b, gap (eV)')
for row in model_rows:
    print('  D = %.1f  b = %.1f  gap = %.3f' % row)
print('NaTl lattice constant, rough input: %.2f nm' % A_NATL)
print('NaTl Tl-Tl distance: %.3f nm' % (A_NATL * np.sqrt(3) / 4))
print('Si lattice constant, rough input: %.2f nm' % A_SI)
print('Plane-wave cutoff NaTl: %.0f eV' % (natl.ecut * HA))
print('Plane-wave cutoff Si: %.0f eV' % (si.ecut * HA))
print('Zone-centre levels from p-bonding level (eV):')
print('  order: s-bonding, s-antibonding, p-bonding, p-antibonding')
for s in ('Si', 'NaTl'):
    vals = [lev[s][key][0] - lev[s][(1, 3)][0] for key in KEYS]
    print('  %-5s' % s + ' '.join('%8.3f' % v for v in vals))
    print('  %-5s band 5 - band 4 at centre: %.4f eV' % (s, contact[s]))
print('Si gap on k mesh (LDA): %.3f eV' % si_gap)
print('NaTl band overlap, no spin-orbit: %.3f eV' % overlap)
print('  top of band 4 at k = %s (2pi/a)' % short_k(KMESH[top]))
print('  lowest mesh point of band 5 at k = %s (2pi/a)' % short_k(KMESH[bottom]))
print('Spin-orbit splitting, rough input: %.1f eV' % SO_SPLIT)
print('NaTl band overlap, with spin-orbit: %.3f eV' % overlap_so)
print('  contact at zone centre, with spin-orbit: %.4f eV' % contact_so)
print('Density of states, per eV and Na2Tl2 cell, both spins (NaTl: coarse k mesh, not converged):')
print('  at Fermi level, no spin-orbit: %.3f' % g(0))
print('  at Fermi level, with spin-orbit: %.3f' % g_so(0))
print('  free electrons, same density: %.3f' % free_g)
print('  dip value %.3f at E - E_F = %.2f eV' % (g_so(dip), dip))
print('  highest within 3 eV below E_F: %.3f' % peak_low)
print('  highest within 3 eV above E_F: %.3f' % peak_high)
for x in (-3, -2, -1, 1, 2, 3):
    print('  with spin-orbit at E - E_F = %+d eV: %.3f' % (x, g_so(x)))
print('Tl- network without Na: band overlap %.3f eV' % overlap_net)
print('  its density of states at E_F (same coarse mesh): %.3f per eV and cell' % g_net(0))
print('Higher cutoff for check: %.0f eV' % (9.0 * HA))
print('  change of NaTl overlap: %.3f eV' % (fine - overlap))
print('  change of s-antibonding - p-bonding: %.3f eV'
      % (fine_order - order['NaTl']))
print('Si measured gap, rough input: %.1f eV' % SI_MEASURED)
print('  LDA shortfall for Si: %.2f eV' % (SI_MEASURED - si_gap))
print('Thermal energy at 300 K: %.4f eV' % (sc.k * 300 / sc.e))

# ---------- tests on the crystals ----------
assert 0.2 < si_gap < SI_MEASURED
assert overlap > -1e-3 and overlap_so > -1e-3
for s in ('Si', 'NaTl'):
    assert (order[s] < 0) == (contact[s] < 5e-3)
assert g(0) > 0 and g_so(0) > 0
assert g_so(dip) < 0.5 * min(peak_low, peak_high)
assert abs(fine - overlap) < 0.1
assert abs(fine_order - order['NaTl']) < 0.15
print('verified')
```

Printed output:

```
Bond model: s-p separation D, coupling b, gap (eV)
  D = 4.0  b = 3.0  gap = 2.000
  D = 5.5  b = 3.0  gap = 0.500
  D = 7.0  b = 3.0  gap = -0.000
  D = 7.0  b = 2.0  gap = -0.000
NaTl lattice constant, rough input: 0.75 nm
NaTl Tl-Tl distance: 0.325 nm
Si lattice constant, rough input: 0.54 nm
Plane-wave cutoff NaTl: 163 eV
Plane-wave cutoff Si: 218 eV
Zone-centre levels from p-bonding level (eV):
  order: s-bonding, s-antibonding, p-bonding, p-antibonding
  Si    -12.099    3.411    0.000    2.523
  Si    band 5 - band 4 at centre: 2.5227 eV
  NaTl   -9.603   -3.469    0.000    0.868
  NaTl  band 5 - band 4 at centre: 0.0000 eV
Si gap on k mesh (LDA): 0.482 eV
NaTl band overlap, no spin-orbit: 1.135 eV
  top of band 4 at k = 0.000 0.000 0.000 (2pi/a)
  lowest mesh point of band 5 at k = 0.750 0.000 0.000 (2pi/a)
Spin-orbit splitting, rough input: 1.0 eV
NaTl band overlap, with spin-orbit: 1.454 eV
  contact at zone centre, with spin-orbit: 0.0000 eV
Density of states, per eV and Na2Tl2 cell, both spins (NaTl: coarse k mesh, not converged):
  at Fermi level, no spin-orbit: 0.963
  at Fermi level, with spin-orbit: 0.646
  free electrons, same density: 1.837
  dip value 0.609 at E - E_F = -0.15 eV
  highest within 3 eV below E_F: 2.162
  highest within 3 eV above E_F: 3.344
  with spin-orbit at E - E_F = -3 eV: 0.033
  with spin-orbit at E - E_F = -2 eV: 1.431
  with spin-orbit at E - E_F = -1 eV: 1.646
  with spin-orbit at E - E_F = +1 eV: 0.817
  with spin-orbit at E - E_F = +2 eV: 2.840
  with spin-orbit at E - E_F = +3 eV: 2.381
Tl- network without Na: band overlap 0.997 eV
  its density of states at E_F (same coarse mesh): 0.603 per eV and cell
Higher cutoff for check: 245 eV
  change of NaTl overlap: -0.001 eV
  change of s-antibonding - p-bonding: -0.008 eV
Si measured gap, rough input: 1.1 eV
  LDA shortfall for Si: 0.62 eV
Thermal energy at 300 K: 0.0259 eV
verified
```
